# Choosing Airy or WKB Transmission for Tunnelling Through a Biased Oxide: a numerical check

```python
"""
Result under test: transmission T of an electron through a biased oxide,
from scaled Airy functions with psi and psi'/mass continuous.
In the Fowler-Nordheim regime T = exp(-2 zeta0) * M * C, with M an emitter
factor and C an oscillating anode factor.
Symbols: F = force on the electron (eV/nm; 1 eV/nm means 10 MV/cm),
D = oxide thickness (nm), PHI = emitter barrier (eV), E = energy (eV),
M1, MOX, M3 = emitter, oxide, anode masses (free-electron masses),
DEPTH = anode band bottom below the oxide band edge at the anode (eV),
ell = Airy length, z = (PHI - E - F x)/(F ell), zeta = (2/3) z^(3/2),
q1, q3 = electrode wave numbers times ell times the mass ratio MOX/mass.
Material parameters are rough typical values for Si / SiO2 / Al.
"""
import numpy as np
import mpmath as mp
import scipy.constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import airy, airye, ai_zeros

H2 = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18       # eV nm^2
COULOMB = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9  # e^2 in Gaussian form, eV nm
D, PHI, E = 5.0, 3.1, 0.3
M1, MOX, M3, DEPTH = 0.9, 0.4, 1.0, 15.0
EPS_OX, EPS_SI, EPS_OPT = 3.9, 11.7, 2.1
M_TRANS, GAP_OX = 0.19, 9.0


def coordinates(F, d=D, energy=E, m3=M3, depth=DEPTH):
    ell = (H2 / (MOX * F))**(1 / 3)
    z0 = (PHI - energy) / (F * ell)
    zd = z0 - d / ell
    k1 = np.sqrt(M1 * energy / H2)
    k3 = np.sqrt(m3 * (energy - PHI + F * d + depth) / H2)
    return ell, z0, zd, k1 * ell * MOX / M1, k3 * ell * MOX / m3


def scaled_airy(z):
    """Ai, Ai', Bi, Bi' scaled for z >= 0 and plain for z < 0; also zeta."""
    positive, negative = np.maximum(z, 0.0), np.minimum(z, 0.0)
    values = [np.where(z >= 0, s, u)
              for s, u in zip(airye(positive), airy(negative))]
    return (*values, 2 / 3 * positive**1.5)


def transmission(F, **options):
    """Return T and the bare WKB exponential."""
    _, z0, zd, q1, q3 = coordinates(F, **options)
    a0, ap0, b0, bp0, zeta0 = scaled_airy(z0)
    ad, apd, bd, bpd, zetad = scaled_airy(zd)
    wkb = np.exp(-2 * (zeta0 - zetad))
    real = (q1 * (wkb * a0 * bpd - b0 * apd)
            - q3 * (wkb * ap0 * bd - bp0 * ad))
    imag = (q1 * q3 * (wkb * a0 * bd - b0 * ad)
            + wkb * ap0 * bpd - bp0 * apd)
    return 4 * q1 * q3 * wkb / (np.pi**2 * (real**2 + imag**2)), wkb


def anode_factor(zd, q3):
    ai, aip, _, _ = airy(zd)
    return q3 / (np.pi * (q3**2 * ai**2 + aip**2))


def factors(F, **options):
    """Emitter factor M and anode factor C of the Fowler-Nordheim regime."""
    _, z0, zd, q1, q3 = coordinates(F, **options)
    _, _, b0, bp0, _ = scaled_airy(z0)
    emitter = 4 * q1 / (np.pi * (q1**2 * b0**2 + bp0**2))
    return emitter, anode_factor(zd, q3)


def integrated_transmission(F, potential=None, m3=M3, depth=DEPTH,
                            rtol=1e-8, max_step=0.04):
    """Integrate the wave equation from anode to emitter, any potential."""
    if potential is None:
        def potential(x):
            return PHI - F * x
    k1 = np.sqrt(M1 * E / H2)
    k3 = np.sqrt(m3 * (E - PHI + F * D + depth) / H2)

    def slope(x, y):
        return np.array([MOX * y[1], (potential(x) - E) / H2 * y[0]])

    run = solve_ivp(slope, (D, 0.0), np.array([1.0 + 0j, 1j * k3 / m3]),
                    method="DOP853", rtol=rtol, atol=1e-12, max_step=max_step)
    assert run.success
    psi, flux_slope = run.y[:, -1]
    incident = (psi + flux_slope * M1 / (1j * k1)) / 2
    return (k3 / m3) / (k1 / M1) / abs(incident)**2


def high_precision_matching(F, use_mass=True):
    """Solve the four matching equations; return 1-|r|^2 and velocity-flux T."""
    mp.mp.dps = 60
    ell, z0, zd, q1, q3 = (mp.mpf(float(v)) for v in coordinates(F))
    k1, k3 = q1 * M1 / (ell * MOX), q3 * M3 / (ell * MOX)
    w1, wo, w3 = (1 / mp.mpf(m) if use_mass else mp.mpf(1)
                  for m in (M1, MOX, M3))
    columns = []
    for function in (mp.airyai, mp.airybi):
        column = [function(z0), -wo / ell * function(z0, derivative=1),
                  function(zd), -wo / ell * function(zd, derivative=1)]
        size = max(abs(v) for v in column)
        columns.append([v / size for v in column])
    left, right = mp.mpc(0, k1 * w1), mp.mpc(0, k3 * w3)
    first = [mp.mpf(-1), left, 0, 0]
    last = [0, 0, mp.mpf(-1), -right]
    matrix = mp.matrix([[first[i], columns[0][i], columns[1][i], last[i]]
                        for i in range(4)])
    solution = mp.lu_solve(matrix, mp.matrix([1, left, 0, 0]))
    reflected, transmitted = solution[0], solution[3]
    return (float(1 - abs(reflected)**2),
            float(abs(transmitted)**2 * (k3 / M3) / (k1 / M1)))


def turning_fields(F, y):
    step = np.diff(y)
    i = np.where(step[:-1] * step[1:] < 0)[0] + 1
    return F[i[step[i - 1] > 0]], F[i[step[i - 1] < 0]]


def field_at(z_value):
    return brentq(lambda F: coordinates(F)[2] - z_value, 0.3, 3.0)


def peak_then_valley(F, y):
    i = int(np.argmax(np.where(F < 0.96, y, -np.inf)))
    j = i + int(np.argmin(y[i:]))
    assert 0 < i < j < len(F) - 1
    return F[i], F[j], y[i] / y[j]


# Airy formula against direct integration, below and above FN onset
worst_integration = 0.0
for force, m3, depth in ((0.3, M3, DEPTH), (0.9, M3, DEPTH),
                         (1.2, M3, DEPTH), (0.9, 1.6, 2.0)):
    direct = integrated_transmission(force, m3=m3, depth=depth, rtol=1e-10)
    closed = transmission(force, m3=m3, depth=depth)[0]
    worst_integration = max(worst_integration, abs(closed / direct - 1))
assert worst_integration < 1e-6

# High-precision matching, flux balance, and survival where Bi overflows
F_WEAK, F_EX = 0.005, 0.9
for force in (F_WEAK, 0.3, F_EX):
    lost, passed = high_precision_matching(force)
    assert abs(lost / passed - 1) < 1e-10
    assert abs(transmission(force)[0] / passed - 1) < 1e-8
assert not np.isfinite(airy(coordinates(F_WEAK)[1])[2])
T_weak = transmission(F_WEAK)[0]
bad_lost, bad_passed = high_precision_matching(F_EX, use_mass=False)
assert abs(bad_lost / bad_passed - 1) > 0.05

# The extracted exponential is the WKB decay integral
for force in (0.3, F_EX):
    end = min(D, (PHI - E) / force)
    action = quad(lambda x: 2 * np.sqrt(
        MOX * max(PHI - E - force * x, 0.0) / H2), 0, end)[0]
    assert abs(action + np.log(transmission(force)[1])) < 1e-6

# Error of factorization is of relative order exp(-2 zeta0)
for force in (2.0, 3.0, 4.0):
    total, wkb = transmission(force)
    emitter, anode = factors(force)
    assert abs(total / (wkb * emitter * anode) - 1) < 5 * wkb

# Sweep: extrema against zeros of Ai and Ai'
fields = np.linspace(0.70, 1.24, 5401)
T_sweep, wkb_sweep = transmission(fields)
M_sweep, C_sweep = factors(fields)
maxima, minima = turning_fields(fields, T_sweep / wkb_sweep)
zeros_ai, zeros_aip = ai_zeros(5)[:2]
predicted_max = np.array([field_at(z) for z in zeros_ai[:3]])
predicted_min = np.array([field_at(z) for z in zeros_aip[1:4]])
assert len(maxima) == 3 and len(minima) == 3
assert np.max(abs(maxima / predicted_max - 1)) < 0.015
assert np.max(abs(minima / predicted_min - 1)) < 0.015

# Interference form: finite-s accuracy, large-s limit, unit phase average
_, z0s, zds, q1s, q3s = coordinates(fields)


def interference(ratio, s):
    r = (ratio - 1) / (ratio + 1)
    theta = 2 / 3 * s**1.5 + np.pi / 4
    return (1 - r**2) / (1 + r**2 - 2 * r * np.cos(2 * theta))


wave_error = np.max(abs(interference(q3s / np.sqrt(-zds), -zds) / C_sweep - 1))
assert wave_error < 0.20
sigma = q1s / np.sqrt(z0s)
emitter_error = np.max(abs(4 * sigma / (1 + sigma**2) / M_sweep - 1))
assert emitter_error < 0.04
angles = 110 + np.pi * (np.arange(400) + 0.5) / 400
s_large = (1.5 * (angles - np.pi / 4))**(2 / 3)
C_large = anode_factor(-s_large, 2 * np.sqrt(s_large))
assert np.max(abs(interference(2.0, s_large) / C_large - 1)) < 5e-3
assert abs(C_large.mean() - 1) < 5e-3
assert abs(C_large.max() / C_large.min() - 4) < 0.05

# No velocity step: only weak ripple; heavier anode alone: extrema exchange
T_smooth, wkb_smooth = transmission(fields, m3=MOX, depth=0.0)
ripple = np.max(abs(T_smooth / (wkb_smooth * M_sweep) - 1))
assert ripple < 0.13
T_heavy, wkb_heavy = transmission(fields, m3=4 * MOX, depth=0.0)
heavy_maxima, _ = turning_fields(fields, T_heavy / wkb_heavy)
assert len(heavy_maxima) == 3
assert np.max(abs(heavy_maxima / predicted_min - 1)) < 0.02

# Random phase on each round trip reduces r to r*g
rng = np.random.default_rng(7)
r_test, angle_test, spread = 0.32, 1.0, 0.8
kicks = np.cumsum(rng.normal(0, spread, (40000, 12)), axis=1)
trips = np.arange(1, 13)
wave = 1 + np.sum(r_test**trips * np.exp(1j * (trips * angle_test + kicks)), axis=1)
sampled = (1 - r_test**2) * np.mean(abs(wave)**2)
rg = r_test * np.exp(-spread**2 / 2)
expected = (1 - rg**2) / (1 + rg**2 - 2 * rg * np.cos(angle_test))
assert abs(sampled / expected - 1) < 0.02

# Apparent Fowler-Nordheim slopes between neighbouring extrema


def fn_slope(F_a, F_b, index):
    values = [np.log(transmission(F)[index]) for F in (F_a, F_b)]
    return -10 * (values[1] - values[0]) / (1 / F_b - 1 / F_a)


slope_rise = fn_slope(minima[0], maxima[1], 0)
slope_fall = fn_slope(maxima[1], minima[1], 0)
slope_wkb = fn_slope(minima[0], maxima[1], 1)
assert slope_rise > slope_wkb > slope_fall

# Worked point and neglected effects
ell, z0, zd, q1, q3 = coordinates(F_EX)
T_ex, wkb_ex = transmission(F_EX)
M_ex, C_ex = factors(F_EX)
b_ex, bp_ex = scaled_airy(z0)[2:4]
ai_ex, aip_ex = airy(zd)[:2]

window = np.linspace(0.80, 1.04, 49)
clean_peak, _, clean_ratio = peak_then_valley(window, factors(window)[1])
image_gate = COULOMB / (4 * EPS_OPT)
image_si = image_gate * (EPS_SI - EPS_OPT) / (EPS_SI + EPS_OPT)
image_curve = []
for force in window:
    def gate_image(x, F=force):
        return max(PHI - F * x - image_gate / max(D - x, 1e-6),
                   PHI - F * D - DEPTH)
    image_curve.append(integrated_transmission(force, gate_image)
                       / transmission(force)[1])
image_peak, _, image_ratio = peak_then_valley(window, np.array(image_curve))
image_gain = integrated_transmission(F_EX, lambda x: max(
    PHI - F_EX * x - image_si / max(x, 1e-6), 0.0)) / T_ex

end = (PHI - E) / F_EX


def two_band_decay(x):
    u = max(PHI - E - F_EX * x, 0.0)
    return 2 * np.sqrt(MOX * u * (1 - u / GAP_OX) / H2)


band_gain = np.exp(-quad(two_band_decay, 0, end)[0]) / wkb_ex
force_si = F_EX * EPS_OX / EPS_SI
level = -zeros_ai[0] * (H2 / M1 * force_si**2)**(1 / 3)
level_gain = transmission(F_EX, energy=level)[0] / T_ex
sheet = F_EX * EPS_OX / (4 * np.pi * COULOMB)      # electrons per nm^2
fermi_trans = sheet * np.pi * H2 / M_TRANS         # two valleys, two spins
shift = fermi_trans * (1 - M_TRANS / MOX)
trans_gain = transmission(F_EX, energy=E + shift)[1] / wkb_ex
trapped = 0.01                                     # per nm^2
jump = 4 * np.pi * COULOMB * trapped / EPS_OX
trap_gain = integrated_transmission(F_EX, lambda x: (
    PHI - F_EX * x + jump / 2 * min(x, D - x))) / T_ex

SIGMA_D = 0.2
nodes, weights = np.polynomial.hermite_e.hermegauss(21)
upper, lower = np.zeros_like(window), np.zeros_like(window)
for node, weight in zip(nodes, weights):
    d_local = D + SIGMA_D * node
    F_local = window * D / d_local                 # fixed oxide voltage
    T_local = transmission(F_local, d=d_local)[0]
    upper += weight * T_local
    lower += weight * T_local / factors(F_local, d=d_local)[1]
rough_ratio = peak_then_valley(window, upper / lower)[2]

MFP = 1.0
kinetic = E - PHI + clean_peak * D
path = kinetic / clean_peak
_, _, z_peak, _, q_peak = coordinates(clean_peak)
rho = q_peak / np.sqrt(-z_peak)
r_peak = (rho - 1) / (rho + 1)
g_peak = np.exp(-path / MFP)
dephased_ratio = ((1 + r_peak * g_peak) / (1 - r_peak * g_peak))**2

momentum = np.sqrt(2 * M1 * sc.m_e * E * sc.e)
attempts = force_si * sc.e * 1e9 / (2 * momentum)
current = sc.e * sheet * 1e14 * attempts * T_ex    # A/cm^2
QBD = 10.0                                         # rough, C/cm^2

print(f"oxide thickness {D} nm, barrier {PHI} eV, energy {E} eV")
print(f"masses emitter {M1}, oxide {MOX}, anode {M3} (free-electron masses)")
print(f"anode band depth {DEPTH} eV; FN onset {10*(PHI-E)/D:.2f} MV/cm")
print(f"worked field {10*F_EX:.1f} MV/cm, oxide voltage {F_EX*D:.2f} V")
print(f"Airy length {ell:.4f} nm; z0 {z0:.4f}, zd {zd:.4f} (no unit)")
print(f"q1 {q1:.4f}, q3 {q3:.4f} (no unit)")
print(f"scaled Bi(z0) {b_ex:.5f}, scaled Bi'(z0) {bp_ex:.5f}")
print(f"Ai(zd) {ai_ex:.5f}, Ai'(zd) {aip_ex:.5f}")
print(f"WKB exponent {-np.log(wkb_ex):.4f}, exponential {wkb_ex:.4e}")
print(f"emitter factor M {M_ex:.4f}, anode factor C {C_ex:.4f}")
print(f"exact-model T {T_ex:.4e}; T/WKB {T_ex/wkb_ex:.4f}")
print(f"largest relative gap, Airy vs integration {worst_integration:.1e}")
print(f"weak field {10*F_WEAK:.3f} MV/cm: z0 {coordinates(F_WEAK)[1]:.1f}, T {T_weak:.4e}")
print(f"psi' continuous instead: T ratio {bad_passed/T_ex:.3f}, flux ratio {bad_lost/bad_passed:.3f}")
print(f"sweep {10*fields[0]:.1f} to {10*fields[-1]:.1f} MV/cm")
for name, found, guessed in (("maximum", maxima, predicted_max),
                             ("minimum", minima, predicted_min)):
    for F_found, F_guess in zip(found, guessed):
        total, wkb = transmission(F_found)
        print(f"{name} {10*F_found:.3f} MV/cm, Airy-zero field {10*F_guess:.3f} MV/cm, T/WKB {total/wkb:.3f}")
print(f"largest error of interference form of C {100*wave_error:.1f} %")
print(f"largest error of simple form of M {100*emitter_error:.1f} %")
print(f"largest ripple without velocity step {100*ripple:.1f} %")
print(f"FN slope: WKB {slope_wkb:.1f}, rising C {slope_rise:.1f}, falling C {slope_fall:.1f} MV/cm")
print(f"peak near {10*clean_peak:.2f} MV/cm: velocity ratio {rho:.3f}, r {r_peak:.3f}")
print(f"peak-to-next-valley ratio of C, ideal {clean_ratio:.3f}")
print(f"gate image force: peak at {10*image_peak:.2f} MV/cm, ratio {image_ratio:.3f}")
print(f"emitter image force, with the potential also floored at the silicon band edge near the anode: T multiplied by {image_gain:.2f}")
print(f"optical permittivity {EPS_OPT}, static oxide {EPS_OX}, silicon {EPS_SI} (rough)")
print(f"two-band oxide, gap {GAP_OX} eV: exponential multiplied by {band_gain:.2f}")
print(f"triangular-well level {level:.3f} eV: T multiplied by {level_gain:.2f}")
print(f"sheet density {sheet*1e14:.2e} cm^-2, transverse Fermi energy {fermi_trans:.3f} eV")
print(f"transverse mass {M_TRANS}: exponential at Fermi edge multiplied by {trans_gain:.2f}")
print(f"trapped electrons {trapped*1e14:.1e} cm^-2 at mid-oxide: T multiplied by {trap_gain:.3f}")
print(f"thickness spread {SIGMA_D} nm: peak-to-valley ratio {rough_ratio:.3f}")
print(f"mean free path {MFP} nm (rough), ballistic path {path:.3f} nm, g {g_peak:.3f}")
print(f"dephased peak-to-valley ratio {dephased_ratio:.3f}")
print(f"attempt rate {attempts:.2e} 1/s, current density {current:.2e} A/cm^2")
print(f"time to pass rough breakdown charge {QBD} C/cm^2: {QBD/current:.2e} s")
print("finished without a failed check")
```

Output:

```
oxide thickness 5.0 nm, barrier 3.1 eV, energy 0.3 eV
masses emitter 0.9, oxide 0.4, anode 1.0 (free-electron masses)
anode band depth 15.0 eV; FN onset 5.60 MV/cm
worked field 9.0 MV/cm, oxide voltage 4.50 V
Airy length 0.4730 nm; z0 6.5772, zd -3.9933 (no unit)
q1 0.5596, q3 3.9612 (no unit)
scaled Bi(z0) 0.35459, scaled Bi'(z0) 0.89536
Ai(zd) -0.07555, Ai'(zd) -0.78868
WKB exponent 22.4906, exponential 1.7078e-10
emitter factor M 0.8472, anode factor C 1.7720
exact-model T 2.5639e-10; T/WKB 1.5013
largest relative gap, Airy vs integration 5.8e-12
weak field 0.050 MV/cm: z0 209.7, T 5.1341e-24
psi' continuous instead: T ratio 2.561, flux ratio 1.111
sweep 7.0 to 12.4 MV/cm
maximum 7.337 MV/cm, Airy-zero field 7.337 MV/cm, T/WKB 2.260
maximum 9.107 MV/cm, Airy-zero field 9.108 MV/cm, T/WKB 1.653
maximum 10.959 MV/cm, Airy-zero field 10.960 MV/cm, T/WKB 1.380
minimum 8.194 MV/cm, Airy-zero field 8.199 MV/cm, T/WKB 0.380
minimum 9.998 MV/cm, Airy-zero field 10.004 MV/cm, T/WKB 0.481
minimum 11.928 MV/cm, Airy-zero field 11.933 MV/cm, T/WKB 0.563
largest error of interference form of C 11.1 %
largest error of simple form of M 2.3 %
largest ripple without velocity step 8.0 %
FN slope: WKB 202.4, rising C 322.6, falling C 76.3 MV/cm
peak near 9.10 MV/cm: velocity ratio 1.957, r 0.324
peak-to-next-valley ratio of C, ideal 3.440
gate image force: peak at 8.85 MV/cm, ratio 3.710
emitter image force, with the potential also floored at the silicon band edge near the anode: T multiplied by 1.94
optical permittivity 2.1, static oxide 3.9, silicon 11.7 (rough)
two-band oxide, gap 9.0 eV: exponential multiplied by 9.32
triangular-well level 0.365 eV: T multiplied by 2.56
sheet density 1.94e+13 cm^-2, transverse Fermi energy 0.122 eV
transverse mass 0.19: exponential at Fermi edge multiplied by 2.16
trapped electrons 1.0e+12 cm^-2 at mid-oxide: T multiplied by 0.527
thickness spread 0.2 nm: peak-to-valley ratio 2.828
mean free path 1.0 nm (rough), ballistic path 1.923 nm, g 0.146
dephased peak-to-valley ratio 1.208
attempt rate 8.56e+13 1/s, current density 6.82e-02 A/cm^2
time to pass rough breakdown charge 10.0 C/cm^2: 1.47e+02 s
finished without a failed check
```
